**Small-r Dirac solutions and the finite nucleus**

For a point nucleus the radial functions P and Q start as r^(±γ), with γ = √(κ² − ζ²) and ζ = Zα; a uniformly charged sphere of radius R changes the exponents to ±|κ|. Here κ is the Dirac angular quantum number, Z the nuclear charge and α the fine-structure constant. The program asserts the point-nucleus exponents by diagonalization and by integration toward the origin, and compares both series, outside and inside a nucleus, with numerical integration. It also asserts the Wronskian, the small-R admixture of the irregular solution and the resulting phase-shift formula. For Z = 76 and R = 7 fm, the output shows phase changes of about −1.15×10⁻³ rad for κ = −1 and −7.6×10⁻⁴ rad for κ = +1 in a model screened potential. The one-electron 1s level rises by 36.5 eV. Its shift follows a local power of 1.662 in R at the smallest radii, against the predicted 2γ = 1.664.

## Numerical verification

```python
"""Small-r solutions of the radial Dirac equation and the finite nucleus.

Result under test: for V = -Z/r + w(r), P and Q start as r**(+-gamma),
gamma = sqrt(kappa**2 - zeta**2), zeta = Z/c. A uniformly charged sphere
changes the exponents to +-abs(kappa) and mixes the point-nucleus irregular
solution into the exterior with a weight proportional to R**(2*gamma).
Hartree atomic units; E excludes rest energy; P, Q are r times the large and
small radial functions; kappa is the Dirac angular quantum number.
P' = -kappa*P/r + (B + 2c)*Q,  Q' = kappa*Q/r - B*P,  B = (E-V)/c.
"""
import math
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

c = 1.0 / constants.fine_structure
bohr_fm = constants.physical_constants["Bohr radius"][0] * 1e15
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
Z = 76
zeta = Z / c
R = 7.0 / bohr_fm
E_scatter = 0.5
cloud = 2.0
S = 2.5


def gamma_of(kappa, z=zeta):
    return math.sqrt(kappa**2 - z**2)


def frobenius(kappa, s, z, start, a, b, nmax=45):
    """Series coefficients and any obstruction to a logarithm-free series."""
    p, q = [start[0]], [start[1]]
    obstruction = 0.0
    for n in range(1, nmax + 1):
        F = sum(a[j] * q[n - 1 - j] for j in range(min(n, len(a))))
        G = -sum(b[j] * p[n - 1 - j] for j in range(min(n, len(b))))
        det = n * (n + 2 * s)
        if det == 0:
            if kappa < 0:
                obstruction = F
                pn, qn = 0.0, G / (2 * abs(kappa))
            else:
                obstruction = G
                pn, qn = F / (2 * kappa), 0.0
        else:
            pn = ((s + n - kappa) * F + z * G) / det
            qn = ((s + n + kappa) * G - z * F) / det
        p.append(pn)
        q.append(qn)
    return np.array(p), np.array(q), obstruction


def evaluate(series, s, r, order=None):
    p, q = series[:2]
    stop = len(p) if order is None else order + 1
    powers = r ** np.arange(stop)
    return r**s * np.array([p[:stop] @ powers, q[:stop] @ powers])


def smooth_coefficients(E, w, radius=None):
    b = -np.array(w, dtype=float) / c
    b[0] += E / c
    if radius is not None:
        b[0] += 1.5 * Z / (radius * c)
        b[2] -= 0.5 * Z / (radius**3 * c)
    a = b.copy()
    a[0] += 2 * c
    return a, b


def point_series(kappa, sign, E, w):
    s = sign * gamma_of(kappa)
    a, b = smooth_coefficients(E, w)
    return frobenius(kappa, s, zeta, (1.0, (kappa + s) / zeta), a, b), s


def sphere_series(kappa, sign, E, w, radius):
    s = sign * abs(kappa)
    start = (1.0, 0.0) if sign * kappa < 0 else (0.0, 1.0)
    a, b = smooth_coefficients(E, w, radius)
    return frobenius(kappa, s, 0.0, start, a, b), s


def propagate(kappa, E, potential, y0, r0, r1):
    """Numerical integration of the radial equations in ln(r)."""
    def rhs(u, y):
        r = math.exp(u)
        B = (E - potential(r)) / c
        return [-kappa * y[0] + r * (B + 2 * c) * y[1],
                kappa * y[1] - r * B * y[0]]
    sol = solve_ivp(rhs, (math.log(r0), math.log(r1)), y0, method="DOP853",
                    rtol=1e-12, atol=1e-14 * np.linalg.norm(y0))
    assert sol.success
    return sol.y[:, -1]


def relative_error(x, y):
    return np.linalg.norm(np.asarray(x) - y) / np.linalg.norm(y)


# Exponents: diagonalize the singular matrix, then integrate toward the origin.
for kappa in (-1, 1, -2, 2):
    eig = np.linalg.eigvals(np.array([[-kappa, zeta], [-zeta, kappa]]))
    g = gamma_of(kappa)
    assert np.allclose(np.sort(eig.real), [-g, g], atol=1e-12)
for kappa in (-1, 1):
    bare = lambda r: -Z / r
    y1 = propagate(kappa, E_scatter, bare, [1.0, 0.3], 1e-3, 1e-9)
    y2 = propagate(kappa, E_scatter, bare, y1, 1e-9, 1e-10)
    slope = math.log(abs(y1[0] / y2[0])) / math.log(10)
    assert abs(slope + gamma_of(kappa)) < 1e-5

# General power-series potential, including odd powers.
w_odd = [40.0, -300.0, 100.0]
V_odd = lambda r: -Z / r + w_odd[0] + w_odd[1] * r + w_odd[2] * r * r
for kappa in (-1, 1, -2, 2):
    ends = []
    for sign in (1, -1):
        ser, s = point_series(kappa, sign, E_scatter, w_odd)
        direct = propagate(kappa, E_scatter, V_odd,
                           evaluate(ser, s, 1e-3), 1e-3, 1e-2)
        assert relative_error(evaluate(ser, s, 1e-2), direct) < 1e-7
        ends.append(direct)
    wronskian = ends[0][0] * ends[1][1] - ends[0][1] * ends[1][0]
    expected = -2 * gamma_of(kappa) / zeta
    assert abs(wronskian / expected - 1) < 1e-7

# Near-resonant irregular coefficient grows as 1/zeta for weak coupling.
near = []
for z in (0.01, 0.005):
    s = -gamma_of(-1, z)
    ser = frobenius(-1, s, z, (z / (-1 + s), 1.0),
                    [2 * c + E_scatter / c], [E_scatter / c], 3)
    near.append(ser[0][2])
assert abs(near[1] / near[0] - 2) < 0.01

# Gaussian screening cloud: even power series and closed potential.
w_cloud = np.zeros(13)
for m in range(7):
    w_cloud[2 * m] = (Z * 2 * cloud / math.sqrt(math.pi) * (-1)**m
                      * cloud**(2 * m) / (math.factorial(m) * (2 * m + 1)))
V_point = lambda r: -Z * math.erfc(cloud * r) / r


def V_sphere(r):
    nuclear = -Z * (3 - (r / R)**2) / (2 * R) if r < R else -Z / r
    return nuclear + Z * math.erf(cloud * r) / r


# Interior regular and irregular series for the finite nucleus.
for kappa in (-1, 1, -2, 2):
    for sign in (1, -1):
        ser, s = sphere_series(kappa, sign, E_scatter, w_cloud, R)
        assert ser[2] == 0.0
        direct = propagate(kappa, E_scatter, V_sphere,
                           evaluate(ser, s, 0.05 * R), 0.05 * R, R)
        assert relative_error(evaluate(ser, s, R), direct) < 1e-6
odd_obstruction = sphere_series(-1, -1, E_scatter, w_odd, R)[0][2]
assert abs(odd_obstruction) > 1e-3


def surface_ratio(kappa, z):
    start = (1.0, 0.0) if kappa < 0 else (0.0, 1.0)
    coeff = [1.5 * z, 0.0, -0.5 * z]
    ser = frobenius(kappa, abs(kappa), 0.0, start, coeff, coeff)
    y = evaluate(ser, abs(kappa), 1.0)
    return y[1] / y[0]


def leading_admixture(kappa, z=zeta):
    g = gamma_of(kappa, z)
    t = surface_ratio(kappa, z)
    return ((kappa + g) / z - t) / (t - (kappa - g) / z)


def matched_admixture(kappa, radius):
    inner, si = sphere_series(kappa, 1, E_scatter, w_cloud, radius)
    reg, sr = point_series(kappa, 1, E_scatter, w_cloud)
    irr, sn = point_series(kappa, -1, E_scatter, w_cloud)
    y_in = evaluate(inner, si, radius)
    basis = np.column_stack([evaluate(reg, sr, radius),
                             evaluate(irr, sn, radius)])
    alpha, beta = np.linalg.solve(basis, y_in)
    return beta / alpha, y_in / alpha, evaluate(reg, sr, radius)


for kappa in (-1, 1, -2):
    tiny = R / 100
    scaled = matched_admixture(kappa, tiny)[0] * tiny**(-2 * gamma_of(kappa))
    assert abs(scaled / leading_admixture(kappa) - 1) < 0.01


def free_wave(kappa, E, y, r):
    mass = E / c + 2 * c
    k = math.sqrt(E / c * mass)
    sign = 1 if kappa > 0 else -1
    l = kappa if kappa > 0 else -kappa - 1
    lb = l - sign
    f = sign * k / mass
    M = r * np.array([
        [spherical_jn(l, k * r), -spherical_yn(l, k * r)],
        [f * spherical_jn(lb, k * r), -f * spherical_yn(lb, k * r)]])
    cosine, sine = np.linalg.solve(M, y)
    return math.atan2(sine, cosine), math.hypot(sine, cosine), k


phase_data = {}
for kappa in (-1, 1):
    beta, y_finite, y_reg = matched_admixture(kappa, R)
    end0 = propagate(kappa, E_scatter, V_point, y_reg, R, S)
    end1 = propagate(kappa, E_scatter, V_sphere, y_finite, R, S)
    d0, A0, k = free_wave(kappa, E_scatter, end0, S)
    d1, A1, k = free_wave(kappa, E_scatter, end1, S)
    direct = math.sin(d1 - d0)
    predicted = (2 * gamma_of(kappa) / zeta * beta * k
                 * (E_scatter / c + 2 * c) / (A0 * A1))
    assert abs(direct / predicted - 1) < 1e-3
    phase_data[kappa] = (d0 % math.pi, math.asin(direct), math.asin(predicted))

# Hydrogen-like 1s level: closed point solution and finite-nucleus eigenvalue.
g1 = gamma_of(-1)
E0 = c * c * (g1 - 1)
ser1s, s1s = point_series(-1, 1, E0, [0.0, 0.0, 0.0])
for r in (0.001, 0.01):
    closed = r**g1 * math.exp(-Z * r) * np.array([1.0, (g1 - 1) / zeta])
    assert relative_error(evaluate(ser1s, s1s, r), closed) < 1e-9


def mismatch(E, radius):
    inner, s = sphere_series(-1, 1, E, [0.0, 0.0, 0.0], radius)
    yi = evaluate(inner, s, radius)
    decay = math.sqrt(-E * (2 + E / c**2))
    y0 = [1.0, -decay / (E / c + 2 * c)]
    yo = propagate(-1, E, lambda r: -Z / r, y0, 0.5, radius)
    return ((yi[0] * yo[1] - yi[1] * yo[0])
            / (np.linalg.norm(yi) * np.linalg.norm(yo)))


def leading_shift(charge, radius):
    z = charge / c
    g = gamma_of(-1, z)
    N2 = (1 + g) * (2 * charge)**(2 * g + 1) / (2 * math.gamma(2 * g + 1))
    return -2 * g * c * N2 / z * leading_admixture(-1, z) * radius**(2 * g)


radii = [R, R / 4, R / 16]
shifts = [brentq(mismatch, E0 - 1, E0 + 10, args=(x,), xtol=1e-9) - E0
          for x in radii]
leading = [leading_shift(Z, x) for x in radii]
deviations = [abs(x / y - 1) for x, y in zip(shifts, leading)]
assert deviations[2] < deviations[1] < deviations[0]
assert deviations[2] < 0.01
local_power = math.log(shifts[1] / shifts[2]) / math.log(4)
assert abs(local_power - 2 * g1) < 0.01
assert abs(leading_shift(1, R) / (0.4 * R**2) - 1) < 2e-3

print(f"Z = {Z}, c = {c:.6f} a.u., zeta = {zeta:.6f}")
print(f"Nuclear radius = {R*bohr_fm:.3f} fm = {R:.6e} bohr")
print(f"Scattering E = {E_scatter:.3f} hartree, S = {S:.2f} bohr")
print(f"Cloud parameter = {cloud:.2f} bohr^-1, w(0) = {w_cloud[0]:.5f} hartree")
print(f"Charge at gamma=1/2, |kappa|=1: {math.sqrt(3)/2*c:.3f}")
for kappa in (-1, 1, -2, 2):
    g = gamma_of(kappa)
    print(f"kappa={kappa:+d}: gamma={g:.6f}, q+/p+={(kappa+g)/zeta:.6f}, "
          f"q-/p-={(kappa-g)/zeta:.6f}")
for charge in (Z, 11):
    value = 4 * (1 - gamma_of(-1, charge / c))
    print(f"Irregular denominator n=2, |kappa|=1, Z={charge}: {value:.6f}")
print(f"Wronskian, kappa=-1: {-2*g1/zeta:.6f}")
for sign, name in ((1, "regular"), (-1, "irregular")):
    ser, s = point_series(-1, sign, E_scatter, w_cloud)
    for n in range(4):
        print(f"{name}, kappa=-1, n={n}: p={ser[0][n]:.7g}, "
              f"q={ser[1][n]:.7g} bohr^-n")
    full = evaluate(ser, s, 1e-3)
    errors = [relative_error(evaluate(ser, s, 1e-3, n), full)
              for n in (0, 3, 6)]
    print(f"{name} errors at 0.001 bohr, last n=0,3,6: "
          + ", ".join(f"{x:.2e}" for x in errors))
for kappa in (-1, 1, -2):
    exact = matched_admixture(kappa, R)[0] * R**(-2 * gamma_of(kappa))
    print(f"kappa={kappa:+d}: t={surface_ratio(kappa,zeta):.6f}, "
          f"beta*R^(-2gamma): matched={exact:.6f}, "
          f"leading={leading_admixture(kappa):.6f}")
for kappa, (d0, change, predicted) in phase_data.items():
    print(f"kappa={kappa:+d}: point phase mod pi={d0:.6f} rad, "
          f"change={change:.5e}, formula={predicted:.5e} rad")
print(f"Point-nucleus 1s energy = {E0:.6f} hartree")
print(f"Sphere 1s energy = {E0+shifts[0]:.6f} hartree")
for x, exact, approx in zip(radii, shifts, leading):
    print(f"R={x*bohr_fm:.4f} fm: 1s shift={exact:.6f}, "
          f"leading={approx:.6f} hartree, ratio={exact/approx:.6f}")
print(f"1s shift at 7 fm = {shifts[0]*hartree_ev:.3f} eV")
print(f"Weak-coupling shift formula at 7 fm = {0.4*Z**4*R**2:.6f} hartree")
print(f"Power between two smallest radii = {local_power:.6f}")
print(f"Predicted power 2*gamma = {2*g1:.6f}")
print("no test failed")
```

It prints:

```
Z = 76, c = 137.035999 a.u., zeta = 0.554599
Nuclear radius = 7.000 fm = 1.322808e-04 bohr
Scattering E = 0.500 hartree, S = 2.50 bohr
Cloud parameter = 2.00 bohr^-1, w(0) = 171.51363 hartree
Charge at gamma=1/2, |kappa|=1: 118.677
kappa=-1: gamma=0.832118, q+/p+=-0.302709, q-/p-=-3.303501
kappa=+1: gamma=0.832118, q+/p+=3.303501, q-/p-=0.302709
kappa=-2: gamma=1.921567, q+/p+=-0.141423, q-/p-=-7.070998
kappa=+2: gamma=1.921567, q+/p+=7.070998, q-/p-=0.141423
Irregular denominator n=2, |kappa|=1, Z=76: 0.671528
Irregular denominator n=2, |kappa|=1, Z=11: 0.012908
Wronskian, kappa=-1: -3.000792
regular, kappa=-1, n=0: p=1, q=-0.3027091 bohr^-n
regular, kappa=-1, n=1: p=-87.53058, q=17.5813 bohr^-n
regular, kappa=-1, n=2: p=2499.915, q=-390.302 bohr^-n
regular, kappa=-1, n=3: p=-36648.76, q=4851.589 bohr^-n
regular errors at 0.001 bohr, last n=0,3,6: 9.06e-02, 3.54e-07, 4.75e-14
irregular, kappa=-1, n=0: p=1, q=-3.303501 bohr^-n
irregular, kappa=-1, n=1: p=1583.61, q=-750.9493 bohr^-n
irregular, kappa=-1, n=2: p=-659768.3, q=169697 bohr^-n
irregular, kappa=-1, n=3: p=3.64855e+07, q=-6647398 bohr^-n
irregular errors at 0.001 bohr, last n=0,3,6: 2.58e-01, 1.85e-04, 1.12e-10
kappa=-1: t=-0.229454, beta*R^(-2gamma): matched=-0.023426, leading=-0.023830
kappa=+1: t=4.358173, beta*R^(-2gamma): matched=-0.258589, leading=-0.260062
kappa=-2: t=-0.128437, beta*R^(-2gamma): matched=-0.001858, leading=-0.001870
kappa=-1: point phase mod pi=1.852822 rad, change=-1.15350e-03, formula=-1.15350e-03 rad
kappa=+1: point phase mod pi=1.699290 rad, change=-7.57699e-04, formula=-7.57699e-04 rad
Point-nucleus 1s energy = -3152.635561 hartree
Sphere 1s energy = -3151.293359 hartree
R=7.0000 fm: 1s shift=1.342202, leading=1.363749 hartree, ratio=0.984200
R=1.7500 fm: 1s shift=0.135225, leading=0.135758 hartree, ratio=0.996077
R=0.4375 fm: 1s shift=0.013501, leading=0.013514 hartree, ratio=0.999025
1s shift at 7 fm = 36.523 eV
Weak-coupling shift formula at 7 fm = 0.233511 hartree
Power between two smallest radii = 1.662105
Predicted power 2*gamma = 1.664236
no test failed
```
